# The Internal-Field Factor for Charged and Neutral Dopant–Defect Pairs: verification in Python

```python
# RESULT UNDER TEST: dopants A (charge z = +1 or -1) paired with defects X^j have
#   J_q = -d_q h dC/dx  for EVERY pair charge q = z + j, also q = 0,
#   h = 1 + z C dphi/dC = 1 + C / sqrt((z C + N)^2 + 4 ni^2),
# if neutral X is uniform and the reactions are equilibrated.
# C: unpaired dopant concentration, N: signed uniform background doping,
# phi = e psi/(kT) = (E_F - E_i)/(kT), ni: intrinsic carrier concentration,
# d_q = D_q C_q/C: contribution of pair q to the effective diffusivity.
# Lengths in nm, concentrations in cm^-3, diffusivities in cm^2/s.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize

# Rough round parameters in the regime of phosphorus in germanium
temperature = 973.0
gap_eV = 0.37
mass_e, mass_h = 0.55, 0.35            # density-of-states masses
permittivity = 16.0
peak, length = 5e19, 100.0             # Gaussian donor profile
D_intrinsic = {0: 1e-15, -1: 3e-15, -2: 1.6e-14}   # keyed by defect charge j
self_diffusivity = 2e-15               # intrinsic, by vacancies
vacancy_share = {0: 0.1, -1: 0.2, -2: 0.7}
lattice_nm = 0.566
correlation = 0.5                      # vacancy tracer factor, diamond lattice
kT = const.k * temperature / const.e   # eV, also thermal voltage in V


def band_density(mass):
    arg = 2 * np.pi * mass * const.m_e * const.k * temperature / const.h**2
    return 2 * arg**1.5 * 1e-6


Nc, Nv = band_density(mass_e), band_density(mass_h)
ni = np.sqrt(Nc * Nv) * np.exp(-gap_eV / (2 * kT))


def profile(x):
    return peak * np.exp(-(x / length)**2)


def profile_slope(x):
    return -2 * x / length**2 * profile(x)


def h_closed(C, z=1, N=0.0, n_int=ni):
    return 1 + C / np.sqrt((z * C + N)**2 + 4 * n_int**2)


def neutral_phi(C, z=1, N=0.0):
    return brentq(lambda f: np.exp(f) - np.exp(-f) - (z * C + N) / ni,
                  -20, 20, xtol=1e-14, rtol=1e-14)


t_grid = np.arange(0, 9, 0.02)


def fermi_half(eta):
    f = 2 * t_grid**2 / (1 + np.exp(t_grid**2 - eta))
    return 2 / np.sqrt(np.pi) * 0.02 * np.sum(f)


def degenerate_phi(C):
    def charge(f):
        n = Nc * fermi_half(f - np.log(Nc / ni))
        p = Nv * fermi_half(-f - np.log(Nv / ni))
        return (n - p - C) / ni
    return brentq(charge, -10, 10, xtol=1e-14, rtol=1e-14)


def h_numeric(phi_of_C, C, z=1):
    s = 1e-4
    return 1 + z * (phi_of_C(C * (1 + s)) - phi_of_C(C * (1 - s))) / (2 * s)


# TEST: mass action from direct minimization of the free energy (units kT).
# Removing j electrons to a reservoir at E_F = 0 costs no extra term.
pair_energy = {0: 4.0, -1: 5.0, -2: 6.0}
for psi in (-1.0, 0.0, 1.0):
    def free_energy(logs):
        c = np.exp(logs)
        free = 1 - c.sum()
        if free <= 0:
            return 1e6
        total = free * (psi + np.log(free) - 1)
        for ck, (j, e) in zip(c, pair_energy.items()):
            total += ck * (e + (1 + j) * psi + np.log(ck) - 1)
        return total
    best = minimize(free_energy, np.full(3, -5.0), method="Nelder-Mead",
                    options=dict(xatol=1e-9, fatol=1e-15, maxiter=5000,
                                 maxfev=5000))
    c = np.exp(best.x)
    law = np.array([np.exp(-e - j * psi) for j, e in pair_energy.items()])
    assert np.allclose(c / (1 - c.sum()), law, rtol=1e-4)


# TEST: each pair flux, differentiated from its definition
def flux_parts(x, z, j, phi_of_C, neutral_defect=lambda x: 1.0):
    """Diffusion and drift, each divided by -d_q dC/dx."""
    s = 0.05

    def phi(y):
        return phi_of_C(profile(y))

    def pairs(y):
        return profile(y) * np.exp(-j * phi(y)) * neutral_defect(y)

    unit = pairs(x) / profile(x) * profile_slope(x)
    diffusion = (pairs(x + s) - pairs(x - s)) / (2 * s) / unit
    drift = (z + j) * pairs(x) * (phi(x + s) - phi(x - s)) / (2 * s) / unit
    return diffusion, drift


largest_error = 0.0
for z, N in ((1, 0.0), (1, -3e19), (-1, 0.0), (-1, 1e19)):
    def potential(C):
        return neutral_phi(C, z, N)
    for x in (20.0, 50.0, 120.0):
        h = h_closed(profile(x), z, N)
        for j in (-3, -2, -1, 0, 1, 2):
            diffusion, drift = flux_parts(x, z, j, potential)
            largest_error = max(largest_error, abs(diffusion + drift - h))
            assert abs(diffusion - (1 - z * j * (h - 1))) < 1e-4
            assert abs(drift - (1 + z * j) * (h - 1)) < 1e-4
assert largest_error < 1e-4

# The common factor survives degeneracy; a defect gradient adds one common term
x0 = 50.0
C0 = profile(x0)
h_degenerate = h_numeric(degenerate_phi, C0)
for j in (0, -1, -2):
    assert abs(sum(flux_parts(x0, 1, j, degenerate_phi)) - h_degenerate) < 1e-4
    tilted = sum(flux_parts(x0, 1, j, neutral_phi, lambda x: np.exp(x / 300)))
    added = C0 / profile_slope(x0) / 300
    assert abs(tilted - h_closed(C0) - added) < 1e-4

# Grid for boundary-value problems, zero flux at both ends
dx = 0.25
cells = (np.arange(1600) + 0.5) * dx
faces = (np.arange(1599) + 1.0) * dx
C_cells = profile(cells)
phi_cells = np.arcsinh(C_cells / (2 * ni))


def face_weights(charge):
    tilt = charge * np.diff(phi_cells) / dx / 2
    return 1 / dx - tilt, 1 / dx + tilt    # flux = left*c[i] - right*c[i+1]


def D_eff(phi):
    return sum(D * np.exp(-j * phi) for j, D in D_intrinsic.items())


phi_faces = np.arcsinh(profile(faces) / (2 * ni))
local_flux = -h_closed(profile(faces)) * D_eff(phi_faces) * profile_slope(faces)


# TEST: pairs relaxing over a finite length approach the local law
def relaxed_flux(relax_length):
    total = np.zeros(len(faces))
    s = relax_length**2 / dx
    for j, D in D_intrinsic.items():
        left, right = face_weights(1 + j)
        bands = np.zeros((3, len(cells)))
        bands[1] = 1
        bands[1, :-1] += s * left
        bands[1, 1:] += s * right
        bands[0, 1:] = -s * right
        bands[2, :-1] = -s * left
        c = solve_banded((1, 1), bands, C_cells * np.exp(-j * phi_cells))
        total += D * (left * c[:-1] - right * c[1:])
    return total


def relax_error(relax_length):
    return np.max(abs(relaxed_flux(relax_length) - local_flux)) / local_flux.max()


error_ratio = relax_error(4.0) / relax_error(2.0)
assert 3.5 < error_ratio < 4.3
face0 = int(np.argmin(abs(faces - x0)))
relax_results = {lam: relaxed_flux(lam)[face0] / local_flux[face0]
                 for lam in (2.0, 10.0, 50.0)}
assert abs(relax_results[50.0] - 1) > 0.1


# TEST: defect feedback when the total vacancy flux vanishes
site_density = 8 / (lattice_nm * 1e-7)**3


def vacancy_feedback(self_D):
    free_total = self_D * site_density / correlation
    species = []
    for j in D_intrinsic:
        boltz = np.exp(-j * phi_cells)
        species.append((free_total * vacancy_share[j], j, boltz, False))
        species.append((D_intrinsic[j], 1 + j, C_cells * boltz, True))
    out, back = np.zeros(len(faces)), np.zeros(len(faces))
    for w, charge, c, is_pair in species:
        left, right = face_weights(charge)
        out += w * left * c[:-1]
        back += w * right * c[1:]
    u = np.concatenate(([1.0], np.cumprod(out / back)))
    dopant_flux = np.zeros(len(faces))
    for w, charge, c, is_pair in species:
        if is_pair:
            left, right = face_weights(charge)
            dopant_flux += w * (left * c[:-1] * u[:-1] - right * c[1:] * u[1:])
    numeric = dopant_flux / (local_flux * (u[1:] + u[:-1]) / 2)
    P_free = free_total * sum(f * np.exp(-j * phi_faces)
                              for j, f in vacancy_share.items())
    P_pair = profile(faces) * D_eff(phi_faces)
    return numeric, P_free / (P_free + P_pair), u


window = (faces > 10) & (faces < 200)
for reduction in (1.0, 100.0):
    numeric, formula, u = vacancy_feedback(self_diffusivity / reduction)
    assert np.max(abs(numeric - formula)[window]) < 2e-3
    if reduction == 1.0:
        feedback_factor, deep_ratio = numeric[face0], u[-1]
    else:
        strong_factor = numeric[face0]
assert strong_factor < 0.8

# TEST: local neutrality against the nonlinear Poisson equation
screen2 = (permittivity * const.epsilon_0 * kT
           / (2 * const.e * ni * 1e6)) * 1e18      # nm^2
phi_p = phi_cells.copy()
k2 = 2 * screen2 / dx**2
for _ in range(30):
    step = np.diff(phi_p)
    laplace = np.zeros(len(cells))
    laplace[:-1] += step
    laplace[1:] -= step
    residual = k2 * laplace - 2 * np.sinh(phi_p) + C_cells / ni
    bands = np.zeros((3, len(cells)))
    bands[0, 1:] = k2
    bands[2, :-1] = k2
    bands[1] = -2 * k2 - 2 * np.cosh(phi_p)
    bands[1, 0] += k2
    bands[1, -1] += k2
    change = solve_banded((1, 1), bands, -residual)
    phi_p += change
    if np.max(abs(change)) < 1e-11:
        break
assert np.max(abs(change)) < 1e-9
h_poisson = 1 + profile(faces) * np.diff(phi_p) / dx / profile_slope(faces)
inside = (faces > 10) & (faces < 250)
poisson_change = np.max(abs(h_poisson / h_closed(profile(faces)) - 1)[inside])
assert poisson_change < 0.02

# Sizes of other neglected effects at x0
phi0 = neutral_phi(C0)
valley_gain = 1 + (1.1 / mass_e)**1.5 * np.exp(-0.18 / kT)
h_valleys = h_closed(C0, n_int=ni * np.sqrt(valley_gain))


def narrowed_phi(C):
    shift = 0.05 / (2 * kT) * (C / peak)**(1 / 3)   # equal band-edge shifts
    return np.arcsinh(C * np.exp(-shift) / (2 * ni))


h_narrowed = h_numeric(narrowed_phi, C0)
D_ratio_degenerate = D_eff(degenerate_phi(C0)) / D_eff(phi0)
assert h_degenerate > h_closed(C0)
phi_slope = (neutral_phi(profile(x0 + .05)) - neutral_phi(profile(x0 - .05))) / .1
field = -kT * phi_slope * 1e7                       # V/cm
hop_drop = abs(phi_slope) * lattice_nm * np.sqrt(3) / 4
hop_error = np.sinh(hop_drop / 2) / (hop_drop / 2) - 1
# Low estimate of the paired fraction, not an upper bound: formation entropy is
# left out, and the diffusivities assumed above need a far larger fraction.
paired_bound = 4 * np.exp(-(2.5 - 0.5) / kT) * np.exp(2 * neutral_phi(peak))
compensated_h = h_closed(3e19, 1, -3e19)
assert abs(h_numeric(lambda C: neutral_phi(C, 1, -3e19), 3e19)
           - compensated_h) < 1e-4

print(f"Temperature {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Rough gap {gap_eV} eV; DOS masses e {mass_e}, h {mass_h} (m_e)")
print(f"Nc = {Nc:.3e}, Nv = {Nv:.3e}, ni = {ni:.3e} cm^-3")
print(f"Profile: peak {peak:.1e} cm^-3, Gaussian length {length:.0f} nm")
for j, D in D_intrinsic.items():
    print(f"Intrinsic D part, pair charge {1+j:+d}: {D:.2e} cm^2/s")
print(f"Intrinsic D_eff = {D_eff(0.0):.3e} cm^2/s")
print(f"At x = {x0:.0f} nm: C = {C0:.4e} cm^-3")
print(f"  dC/dx = {profile_slope(x0)*1e7:.4e} cm^-4")
print(f"  phi = {phi0:.4f}; psi = {phi0*kT:.4f} V")
print(f"  n/ni = {np.exp(phi0):.4f}; field = {field/1e3:.2f} kV/cm")
print(f"  common factor h = {h_closed(C0):.5f}")
print("Pair parts at x, in units of -d_q dC/dx:")
for j, D in D_intrinsic.items():
    a, b = flux_parts(x0, 1, j, neutral_phi)
    share = D * np.exp(-j * phi0) / D_eff(phi0)
    print(f"  q={1+j:+d}: diffusion {a:.5f}, drift {b:+.5f}, sum {a+b:.5f}")
    print(f"     share of total flux {100*share:.3f} %")
flux0 = -h_closed(C0) * D_eff(phi0) * profile_slope(x0) * 1e7
print(f"D_eff at x = {D_eff(phi0):.4e} cm^2/s")
print(f"h*D_eff at x = {h_closed(C0)*D_eff(phi0):.4e} cm^2/s")
print(f"Total dopant flux at x = {flux0:.4e} cm^-2 s^-1")
for C in (1e17, 1e18, 1e19, peak):
    print(f"h at C = {C:.0e} cm^-3: {h_closed(C):.5f}")
print(f"h at C = 3e19, background -3e19 cm^-3: {compensated_h:.4f}")
print(f"Largest flux-test error in h: {largest_error:.1e}")
print(f"Relaxation error ratio, 4 nm over 2 nm: {error_ratio:.3f}")
for lam, value in relax_results.items():
    print(f"Flux/local law at x, relaxation {lam:.0f} nm: {value:.4f}")
print(f"Rough vacancy self-diffusivity: {self_diffusivity:.1e} cm^2/s")
print(f"Vacancy feedback flux factor at x: {feedback_factor:.5f}")
print(f"Neutral vacancies, deep/surface: {deep_ratio:.5f}")
print(f"Feedback factor, self-diffusivity/100: {strong_factor:.4f}")
print(f"Fermi-Dirac: h = {h_degenerate:.4f}, D_eff x {D_ratio_degenerate:.4f}")
print(f"Higher valleys (0.18 eV, mass 1.1): h = {h_valleys:.4f}")
print(f"Gap narrowing (50 meV at peak): h = {h_narrowed:.4f}")
print(f"Intrinsic screening length: {np.sqrt(screen2):.3f} nm")
print(f"Poisson: largest change of h, 10-250 nm: {100*poisson_change:.3f} %")
print(f"Potential drop per hop at x: {hop_drop:.5f} kT/e; error {hop_error:.1e}")
print(f"Low estimate of paired fraction at peak, no formation entropy (2.5 eV, bind 0.5 eV): {paired_bound:.1e}")
print("OK")
```

Printed output:

```
Temperature 973 K; kT = 0.08385 eV
Rough gap 0.37 eV; DOS masses e 0.55, h 0.35 (m_e)
Nc = 5.979e+19, Nv = 3.035e+19, ni = 4.690e+18 cm^-3
Profile: peak 5.0e+19 cm^-3, Gaussian length 100 nm
Intrinsic D part, pair charge +1: 1.00e-15 cm^2/s
Intrinsic D part, pair charge +0: 3.00e-15 cm^2/s
Intrinsic D part, pair charge -1: 1.60e-14 cm^2/s
Intrinsic D_eff = 2.000e-14 cm^2/s
At x = 50 nm: C = 3.8940e+19 cm^-3
  dC/dx = -3.8940e+24 cm^-4
  phi = 2.1308; psi = 0.1787 V
  n/ni = 8.4219; field = 8.15 kV/cm
  common factor h = 1.97219
Pair parts at x, in units of -d_q dC/dx:
  q=+1: diffusion 1.00000, drift +0.97219, sum 1.97219
     share of total flux 0.086 %
  q=+0: diffusion 1.97219, drift +0.00000, sum 1.97219
     share of total flux 2.176 %
  q=-1: diffusion 2.94439, drift -0.97219, sum 1.97219
     share of total flux 97.738 %
D_eff at x = 1.1611e-12 cm^2/s
h*D_eff at x = 2.2900e-12 cm^2/s
Total dopant flux at x = 8.9172e+12 cm^-2 s^-1
h at C = 1e+17 cm^-3: 1.01066
h at C = 1e+18 cm^-3: 1.10601
h at C = 1e+19 cm^-3: 1.72937
h at C = 5e+19 cm^-3: 1.98286
h at C = 3e19, background -3e19 cm^-3: 4.1985
Largest flux-test error in h: 1.5e-05
Relaxation error ratio, 4 nm over 2 nm: 3.904
Flux/local law at x, relaxation 2 nm: 0.9961
Flux/local law at x, relaxation 10 nm: 0.9126
Flux/local law at x, relaxation 50 nm: 0.3474
Rough vacancy self-diffusivity: 2.0e-15 cm^2/s
Vacancy feedback flux factor at x: 0.99504
Neutral vacancies, deep/surface: 1.01153
Feedback factor, self-diffusivity/100: 0.6675
Fermi-Dirac: h = 2.1985, D_eff x 1.5698
Higher valleys (0.18 eV, mass 1.1): h = 1.9635
Gap narrowing (50 meV at peak): h = 1.8661
Intrinsic screening length: 2.811 nm
Poisson: largest change of h, 10-250 nm: 0.128 %
Potential drop per hop at x: 0.00238 kT/e; error 2.4e-07
Low estimate of paired fraction at peak, no formation entropy (2.5 eV, bind 0.5 eV): 2.0e-08
OK
```
